# Absorption of normally incident electrons in metal-covered graphene: test program

```python
# Result under test: graphene covered by metal over a length L, with the
# scalar self-energy -i*eta, does not reflect a normally incident electron
# and absorbs the fraction A = 1 - exp(-2*eta*L/(hbar*v)).
# Bare graphene continues on both sides unless an ended sheet is stated.
# Symbols: hv = hbar*v (eV nm), eta = self-energy strength (eV),
# shift = band shift U under the metal (eV), delta = sublattice imbalance
# of eta (eV), angle = direction of incidence (rad),
# R, T, A = reflected, transmitted, absorbed fractions.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.linalg import expm, solve_banded

velocity = 1.0e6
hv = const.hbar * velocity / const.e * 1e9
eta, length = 0.005, 100.0
fermi, shift = 0.1, -0.2
temperature = 300.0
thermal = const.k * temperature / const.e
SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0, -1.0]).astype(complex)
ONE = np.eye(2)


def generator(energy, u, loss, ky=0.0, delta=0.0):
    """Matrix K in d(psi)/dx = K psi, from the Dirac equation."""
    inner = (energy - u + 1j * loss) * ONE + 1j * delta * SZ - hv * ky * SY
    return 1j / hv * SX @ inner


def amplitudes(transfer, angle=0.0):
    """Reflection and transmission amplitudes from a transfer matrix."""
    right = np.array([1, np.exp(1j * angle)]) / np.sqrt(2)
    left = np.array([1, -np.exp(-1j * angle)]) / np.sqrt(2)
    system = np.column_stack([transfer @ left, -right])
    return np.linalg.solve(system, -transfer @ right)


def strip(energy, u, loss, size, angle=0.0, delta=0.0):
    """R, T, A of a uniform covered strip."""
    ky = energy * np.sin(angle) / hv
    r, t = amplitudes(expm(generator(energy, u, loss, ky, delta) * size), angle)
    R, T = abs(r)**2, abs(t)**2
    return R, T, 1 - R - T


def absorbed(size, loss=eta):
    return 1 - np.exp(-2 * loss * size / hv)


# Nonuniform band shift and loss: integrate both spinor components.
def u_profile(x):
    return shift * np.sin(np.pi * x / length)**2 + 0.03 * np.cos(0.2 * x)


def eta_profile(x):
    return eta * (1 + 0.8 * np.sin(0.07 * x))


def flow(x, y):
    K = generator(fermi, u_profile(x), eta_profile(x))
    return (K @ y.reshape(2, 2)).ravel()


solution = solve_ivp(flow, (0, length), ONE.astype(complex).ravel(),
                     method="DOP853", rtol=1e-10, atol=1e-12)
r_var, t_var = amplitudes(solution.y[:, -1].reshape(2, 2))
T_var_formula = np.exp(-2 * quad(eta_profile, 0, length)[0] / hv)
assert abs(r_var)**2 < 1e-12
assert abs(abs(t_var)**2 - T_var_formula) < 1e-7

# Honeycomb lattice at the transverse momentum of a Dirac point.
# Atomic rows are placed at their mean spacing. The true spacings alternate,
# which can add a reflection of up to a few 1e-5 at the smooth edges.
bond = 0.142
lattice = np.sqrt(3) * bond
hop = hv / (1.5 * bond)
ky_dirac = 2 * np.pi / (3 * lattice)
pair_hop = 2 * hop * np.cos(ky_dirac * lattice / 2)
assert abs(pair_hop - hop) < 1e-12   # the reduced chain is uniform
spacing = 0.75 * bond


def chain(profile, ended=False):
    """R, T and loss summed over sites, from the lattice Green function."""
    n = len(profile)
    k = np.arccos(-fermi / (2 * hop))
    lead = -hop * np.exp(1j * k)
    gamma = 2 * hop * np.sin(k)
    bands = np.zeros((3, n), complex)
    bands[0, 1:] = hop
    bands[2, :-1] = hop
    bands[1] = fermi - (shift - 1j * eta) * profile
    bands[1, 0] -= lead
    if not ended:
        bands[1, -1] -= lead
    source = np.zeros(n, complex)
    source[0] = 1
    green = solve_banded((1, 1), bands, source)
    R = abs(-1 + 1j * gamma * green[0])**2
    T = 0.0 if ended else abs(gamma * green[-1])**2
    loss = gamma * np.sum(2 * eta * profile * abs(green)**2)
    return R, T, loss


edge = 1.0
x_open = np.arange(0, length + 20 * edge, spacing)
p_open = 0.5 * (np.tanh((x_open - 10 * edge) / edge)
                - np.tanh((x_open - 10 * edge - length) / edge))
R_lat, T_lat, A_lat = chain(p_open)
L_lat = spacing * p_open.sum()
assert R_lat < 1e-6
# The lattice velocity differs from v by about 0.1 % at these energies.
assert abs(A_lat - absorbed(L_lat)) < 2e-3
assert abs(R_lat + T_lat + A_lat - 1) < 1e-9

x_end = np.arange(0, length + 10 * edge, spacing)
p_end = 0.5 * (1 + np.tanh((x_end - 10 * edge) / edge))
R_end, _, A_end = chain(p_end, ended=True)
L_end = spacing * p_end.sum()
assert abs(A_end - (1 - np.exp(-4 * eta * L_end / hv))) < 2e-3

R_abrupt, _, A_abrupt = chain(np.ones(round(length / spacing)))
assert R_lat < R_abrupt < 1e-3

# Oblique incidence: small-angle law and a single sharp interface.
e_cov = fermi - shift + 1j * eta
round_trip = 1 - np.exp(2j * e_cov * length / hv)
small = 0.01
ky_small = fermi * np.sin(small) / hv
R_small = abs(0.5 * hv * ky_small * (1 / fermi - 1 / e_cov) * round_trip)**2
R_small_num = strip(fermi, shift, eta, length, small)[0]
assert abs(R_small_num / R_small - 1) < 0.02


def interface(angle):
    ky = fermi * np.sin(angle) / hv
    q = np.sqrt((e_cov / hv)**2 - ky**2)
    q = q if q.imag > 0 else -q
    inside = hv * (q + 1j * ky) / e_cov
    out = np.exp(1j * angle)
    return abs((out - inside) / (1 / out + inside))**2


for degrees in (30, 60):
    phi = np.radians(degrees)
    assert abs(strip(fermi, shift, eta, 1500.0, phi)[0] - interface(phi)) < 1e-6


def angle_average(energy, points):
    """Average of A over incoming modes, uniform in sin(angle)."""
    s, w = np.polynomial.legendre.leggauss(points)
    values = [strip(energy, shift, eta, length, np.arcsin(z))[2] for z in s]
    return 0.5 * np.dot(w, values)


A_angle = angle_average(fermi, 80)
assert abs(A_angle - angle_average(fermi, 40)) < 1e-3
energies = fermi + thermal * np.linspace(-12, 12, 61)
weights = abs(energies) / np.cosh((energies - fermi) / (2 * thermal))**2
A_thermal = np.dot(weights, [angle_average(z, 24) for z in energies])
A_thermal /= weights.sum()

# Unequal coupling of the two sublattices.
delta = 0.1 * eta
R_delta = abs(delta / (2 * e_cov) * round_trip)**2
R_delta_num = strip(fermi, shift, eta, length, 0.0, delta)[0]
assert abs(R_delta_num / R_delta - 1) < 0.02
one_doped = strip(fermi, shift, eta, length, 0.0, eta)
one_neutral = strip(fermi, fermi, eta, length, 0.0, eta)
s = 2 * eta * length / hv
expected = np.array([s**2, 4, 4 * s]) / (2 + s)**2
assert np.allclose(one_neutral, expected, atol=1e-7)

# Trigonal warping: group velocity along the zigzag direction.
ratios = []
for sign in (1, -1):
    cosine = (-1 + sign * (fermi - shift) / hop) / 2
    ratios.append(hop * lattice * np.sqrt(1 - cosine**2) / hv)
A_warp = [1 - np.exp(-s / ratio) for ratio in ratios]

# Disorder under the metal: forward and backward particle streams.
back_length = 100.0
alpha, beta = 2 * eta / hv, 1 / back_length
P = expm(length * np.array([[-(alpha + beta), beta], [-beta, alpha + beta]]))
R_dis = -P[1, 0] / P[1, 1]
T_dis = P[0, 0] + P[0, 1] * R_dis
kappa = np.sqrt(alpha**2 + 2 * alpha * beta)
D = kappa * np.cosh(kappa * length) + (alpha + beta) * np.sinh(kappa * length)
assert abs(R_dis - beta * np.sinh(kappa * length) / D) < 1e-10
assert abs(T_dis - kappa / D) < 1e-10

R0, T0, A0 = strip(fermi, shift, eta, length)
assert R0 < 1e-20 and abs(A0 - absorbed(length)) < 1e-10
L90 = np.log(10) * hv / (2 * eta)
assert abs(strip(fermi, shift, eta, L90)[2] - 0.9) < 1e-9

print(f"velocity v = {velocity:.1e} m/s")
print(f"hbar v = {hv:.4f} eV nm")
print(f"eta = {1000 * eta:.1f} meV")
print(f"covered length L = {length:.0f} nm")
print(f"channel Fermi energy = {fermi:.2f} eV")
print(f"band shift U = {shift:.2f} eV")
print(f"E - U under metal = {fermi - shift:.2f} eV")
print(f"temperature = {temperature:.0f} K, kT = {1000 * thermal:.2f} meV")
print(f"absorption length hbar v/(2 eta) = {hv / (2 * eta):.2f} nm")
print(f"lifetime hbar/(2 eta) = {const.hbar / (2*eta*const.e) * 1e15:.2f} fs")
print(f"exponent 2 eta L/(hbar v) = {s:.4f}")
print(f"normal incidence: T = {T0:.4f}, A = {A0:.4f}")
for size in (25, 50, 200, 400):
    print(f"A at L = {size} nm: {absorbed(size):.4f}")
print(f"length for 90 % absorption = {L90:.1f} nm")
print(f"nonuniform strip: T integrated = {abs(t_var)**2:.6f}")
print(f"nonuniform strip: T formula = {T_var_formula:.6f}")
print(f"lattice bond = {bond:.3f} nm, hopping = {hop:.3f} eV")
print(f"lattice edge width parameter = {edge:.1f} nm")
print(f"lattice, smooth edge: R = {R_lat:.1e}")
print(f"lattice, smooth edge: A = {A_lat:.4f}")
print(f"formula for that lattice strip: A = {absorbed(L_lat):.4f}")
print(f"lattice, two abrupt edges: R = {R_abrupt:.1e}, A = {A_abrupt:.4f}")
print(f"ended sheet, lattice: R = {R_end:.4f}, A = {A_end:.4f}")
print(f"ended sheet, formula at L: A = {1 - np.exp(-2 * s):.4f}")
for degrees in (30, 60):
    R, T, A = strip(fermi, shift, eta, length, np.radians(degrees))
    print(f"strip at {degrees} deg: R = {R:.4f}, T = {T:.4f}, A = {A:.4f}")
    print(f"one interface at {degrees} deg: R = "
          f"{interface(np.radians(degrees)):.4f}")
print(f"mode-averaged A at Fermi energy = {A_angle:.4f}")
print(f"mode- and thermally averaged A = {A_thermal:.4f}")
print(f"one sublattice, E-U = {fermi - shift:.1f} eV: R = {one_doped[0]:.1e}")
print(f"one sublattice, E-U = {fermi - shift:.1f} eV: A = {one_doped[2]:.4f}")
print(f"one sublattice, E=U: R = {one_neutral[0]:.4f}")
print(f"one sublattice, E=U: T = {one_neutral[1]:.4f}")
print(f"one sublattice, E=U: A = {one_neutral[2]:.4f}")
print(f"warped velocity / v = {ratios[0]:.4f} and {ratios[1]:.4f}")
print(f"A with warped velocity = {A_warp[0]:.4f} and {A_warp[1]:.4f}")
print(f"backscattering length (rough) = {back_length:.0f} nm")
print(f"with disorder: R = {R_dis:.4f}, T = {T_dis:.4f}")
print(f"with disorder: A = {1 - R_dis - T_dis:.4f}")
print(f"A for eta lower by 50 % = {absorbed(length, 0.5 * eta):.4f}")
print(f"A for eta higher by 50 % = {absorbed(length, 1.5 * eta):.4f}")
print("verified")
```

Running it gives:

```
velocity v = 1.0e+06 m/s
hbar v = 0.6582 eV nm
eta = 5.0 meV
covered length L = 100 nm
channel Fermi energy = 0.10 eV
band shift U = -0.20 eV
E - U under metal = 0.30 eV
temperature = 300 K, kT = 25.85 meV
absorption length hbar v/(2 eta) = 65.82 nm
lifetime hbar/(2 eta) = 65.82 fs
exponent 2 eta L/(hbar v) = 1.5193
normal incidence: T = 0.2189, A = 0.7811
A at L = 25 nm: 0.3160
A at L = 50 nm: 0.5322
A at L = 200 nm: 0.9521
A at L = 400 nm: 0.9977
length for 90 % absorption = 151.6 nm
nonuniform strip: T integrated = 0.209717
nonuniform strip: T formula = 0.209717
lattice bond = 0.142 nm, hopping = 3.090 eV
lattice edge width parameter = 1.0 nm
lattice, smooth edge: R = 4.9e-22
lattice, smooth edge: A = 0.7815
formula for that lattice strip: A = 0.7811
lattice, two abrupt edges: R = 1.6e-04, A = 0.7815
ended sheet, lattice: R = 0.0477, A = 0.9523
ended sheet, formula at L: A = 0.9521
strip at 30 deg: R = 0.0420, T = 0.1982, A = 0.7598
one interface at 30 deg: R = 0.0355
strip at 60 deg: R = 0.1720, T = 0.1333, A = 0.6947
one interface at 60 deg: R = 0.2208
mode-averaged A at Fermi energy = 0.7313
mode- and thermally averaged A = 0.7276
one sublattice, E-U = 0.3 eV: R = 1.0e-04
one sublattice, E-U = 0.3 eV: A = 0.7809
one sublattice, E=U: R = 0.1864
one sublattice, E=U: T = 0.3230
one sublattice, E=U: A = 0.4907
warped velocity / v = 1.0303 and 0.9655
A with warped velocity = 0.7711 and 0.7927
backscattering length (rough) = 100 nm
with disorder: R = 0.2050, T = 0.0948
with disorder: A = 0.7001
A for eta lower by 50 % = 0.5322
A for eta higher by 50 % = 0.8976
verified
```
